# Raman selection rules for TE and TM in a [110] silicon waveguide: test program

```python
"""Raman selection rules of a [110] silicon waveguide on a (001) wafer.

Result under test: S = sum_j |e_s^* . R_j . e_p|^2 equals 1 for TE-TE,
0 for TM-TM and 1 for TE-TM when the fields are purely transverse.
R_j: three zone-centre Raman tensors in units of their one free element.
e_s, e_p: Stokes and pump polarisations. TE is along t = [-110]/sqrt2,
TM along n = [001], propagation along p = [110]/sqrt2.
A longitudinal field changes the result; L is the core-averaged strength
divided by the core average of |E_s|^2 |E_p|^2.
Slab lengths are in micrometres; fields vary as exp(i beta z - i omega t).
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

# Raman tensors in cubic crystal axes
R = np.zeros((3, 3, 3))
for j, k, l in itertools.permutations(range(3)):
    R[j, k, l] = 1.0
t = np.array([-1.0, 1.0, 0.0]) / np.sqrt(2)
n = np.array([0.0, 0.0, 1.0])
p = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)
assert np.allclose(np.cross(t, n), p)


def strength(stokes, pump, tensors=R):
    amplitudes = np.einsum("a,jab,b->j", np.conj(stokes), tensors, pump)
    return float(np.sum(np.abs(amplitudes) ** 2))


# Symmetry: average over the 24 tetrahedral operations
projector = np.zeros((27, 27))
operation_count = 0
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        if np.prod(signs) == 1:
            g = np.diag(signs) @ np.eye(3)[list(perm)]
            projector += np.kron(g, np.kron(g, g))
            operation_count += 1
projector /= operation_count
free_constants = int(np.linalg.matrix_rank(projector))
assert operation_count == 24 and free_constants == 1
assert np.allclose(projector @ R.ravel(), R.ravel())

# Tensors for phonon displacements along n, p and t
R_n, R_p, R_t = (np.einsum("j,jab->ab", u, R) for u in (n, p, t))
assert np.allclose(R_n, np.outer(p, p) - np.outer(t, t))
assert np.allclose(R_p, np.outer(n, p) + np.outer(p, n))
assert np.allclose(R_t, -np.outer(n, t) - np.outer(t, n))

S_EE, S_MM = strength(t, t), strength(n, n)
S_EM, S_ME = strength(t, n), strength(n, t)
assert np.allclose([S_EE, S_MM, S_EM, S_ME], [1, 0, 1, 1])

# Independence of the phonon basis, including complex fields
rng = np.random.default_rng(4)
for _ in range(10):
    basis, _unused = np.linalg.qr(rng.normal(size=(3, 3)))
    rotated = np.einsum("ij,jab->iab", basis, R)
    a = rng.normal(size=3) + 1j * rng.normal(size=3)
    b = rng.normal(size=3) + 1j * rng.normal(size=3)
    assert np.isclose(strength(a, b), strength(a, b, rotated))

# In-plane guide angle and wafer tilt
for phi in np.linspace(0, np.pi, 19):
    te_axis = np.array([-np.sin(phi), np.cos(phi), 0.0])
    assert np.isclose(strength(te_axis, te_axis), np.sin(2 * phi) ** 2)
    assert np.isclose(strength(te_axis, n), 1.0)


def tilted_normal(delta, alpha):
    return np.array([np.sin(delta) * np.cos(alpha),
                     np.sin(delta) * np.sin(alpha), np.cos(delta)])


for delta in (0.01, 0.3, 0.9):
    for alpha in (0.0, 0.4, 1.1):
        e = tilted_normal(delta, alpha)
        formula = (np.sin(2 * delta) ** 2
                   + np.sin(delta) ** 4 * np.sin(2 * alpha) ** 2)
        assert np.isclose(strength(e, e), formula)

# Rough typical parameters of a silicon Raman amplifier
pump_nm = 1550.0
shift_THz = 15.6
n_core, n_clad = 3.48, 1.44
thick_um, thin_um = 1.5, 0.22
power_W, area_um2 = 0.5, 1.6
raman_cm_GW, tpa_cm_GW = 10.0, 0.5
lifetime_ns, fca_cm2 = 1.0, 1.7e-17
temperature_K, lattice_nm = 300.0, 0.543
misalignment_deg, miscut_deg = 1.0, 0.5

pump_Hz = const.c / (pump_nm * 1e-9)
stokes_nm = const.c / (pump_Hz - shift_THz * 1e12) * 1e9
k_pump = 2 * np.pi / (pump_nm * 1e-3)
k_stokes = 2 * np.pi / (stokes_nm * 1e-3)


def analytic_mode(height, k0):
    """Return kappa and beta of the fundamental p-polarised slab mode."""
    kappa_max = k0 * np.sqrt(n_core**2 - n_clad**2)

    def mismatch(kappa):
        gamma = np.sqrt(max(kappa_max**2 - kappa**2, 0.0))
        return (kappa * np.sin(kappa * height / 2)
                - (n_core / n_clad)**2 * gamma * np.cos(kappa * height / 2))

    kappa = brentq(mismatch, 1e-9, min(np.pi / height, kappa_max))
    return kappa, np.sqrt((n_core * k0)**2 - kappa**2)


def numerical_mode(height, k0, step=0.001, cladding=3.0):
    """Discretised Maxwell equation for H; return beta, H and dH in core."""
    core_cells = int(round(height / step))
    clad_cells = int(round(cladding / step))
    inverse_eps = np.concatenate([np.full(clad_cells, n_clad**-2),
                                  np.full(core_cells, n_core**-2),
                                  np.full(clad_cells, n_clad**-2)])
    weight = (inverse_eps[:-1] + inverse_eps[1:]) / 2
    diagonal = (k0**2 - 2 * weight / step**2) / weight
    off = inverse_eps[1:-1] / step**2 / np.sqrt(weight[:-1] * weight[1:])
    last = len(diagonal) - 1
    value, vector = eigh_tridiagonal(diagonal, off, select="i",
                                     select_range=(last, last))
    H = np.concatenate([[0.0], vector[:, 0] / np.sqrt(weight), [0.0]])
    core = slice(clad_cells, clad_cells + core_cells)
    return (np.sqrt(value[0]), ((H[:-1] + H[1:]) / 2)[core],
            (np.diff(H) / step)[core])


def numerical_factor(stokes_mode, pump_mode, axis, direction):
    """Contract crystal-axis tensors with fields found from curl H."""
    fields = []
    for (beta, H, dH), d in ((stokes_mode, direction), (pump_mode, 1)):
        fields.append(np.outer(axis, d * beta * H) + 1j * np.outer(p, dH))
    Es, Ep = fields
    amplitudes = np.einsum("an,jab,bn->jn", Es.conj(), R, Ep, optimize=True)
    norm = np.sum(np.abs(Es)**2, axis=0) * np.sum(np.abs(Ep)**2, axis=0)
    return np.sum(np.abs(amplitudes)**2) / np.sum(norm)


def analytic_factor(height, stokes_mode, pump_mode, kind, direction):
    def parts(y):
        (ks, bs), (kp, bp) = stokes_mode, pump_mode
        return (np.cos(ks * y), -ks / bs * np.sin(ks * y),
                np.cos(kp * y), -kp / bp * np.sin(kp * y))

    def numerator(y):
        fs, gs, fp, gp = parts(y)
        if kind == "TM":
            return (fs * gp - direction * gs * fp)**2 + (gs * gp)**2
        return (fs * fp - direction * gs * gp)**2

    def denominator(y):
        fs, gs, fp, gp = parts(y)
        return (fs**2 + gs**2) * (fp**2 + gp**2)

    return (quad(numerator, 0, height / 2, epsabs=1e-13)[0]
            / quad(denominator, 0, height / 2, epsabs=1e-13)[0])


factors, modes = {}, {}
for height in (thick_um, thin_um):
    formula_s = analytic_mode(height, k_stokes)
    formula_p = analytic_mode(height, k_pump)
    grid_s = numerical_mode(height, k_stokes)
    grid_p = numerical_mode(height, k_pump)
    assert np.isclose(formula_s[1], grid_s[0], rtol=5e-4)
    assert np.isclose(formula_p[1], grid_p[0], rtol=5e-4)
    modes[height] = (formula_s, formula_p)
    for kind, axis in (("TM", n), ("TE", t)):
        for direction in (1, -1):
            value = analytic_factor(height, formula_s, formula_p,
                                    kind, direction)
            check = numerical_factor(grid_s, grid_p, axis, direction)
            # second-order grid error with 1 nm cells
            assert np.isclose(value, check, rtol=3e-3)
            factors[height, kind, direction] = value

(ks, bs), (kp, bp) = modes[thick_um]
ratio_s, ratio_p = ks / bs, kp / bp
thick_estimate = (ratio_s + ratio_p)**2 / 3
assert np.isclose(thick_estimate, factors[thick_um, "TM", -1], rtol=0.06)
assert factors[thick_um, "TM", 1] < factors[thick_um, "TM", -1] < 0.1
assert factors[thin_um, "TM", -1] > 0.5
assert factors[thin_um, "TM", 1] > 0.1

# Local gain and competing absorption, all coefficients in 1/cm
intensity_GW = power_W / (area_um2 * 1e-8) / 1e9
to_dB = 10 / np.log(10)
gain = raman_cm_GW * intensity_GW * S_EE
cross_tpa = 2 * tpa_cm_GW * intensity_GW
pair_rate = (tpa_cm_GW * intensity_GW**2 * 1e9
             / (2 * const.h * pump_Hz))
carriers = pair_rate * lifetime_ns * 1e-9
fca = fca_cm2 * carriers

# Cross absorption: Fourier component of |A|^2 A at the weak signal
phase = 2 * np.pi * np.arange(256) / 256
weak = 1e-4
total = 1 + weak * np.exp(1j * phase)
response = np.mean(np.abs(total)**2 * total * np.exp(-1j * phase)) / weak
assert np.isclose(response.real, 2.0, rtol=1e-6)

# Carrier density: integrate generation and recombination from zero
build_up = solve_ivp(
    lambda time, density: pair_rate * 1e-9 / 1e15 - density / lifetime_ns,
    (0, 20 * lifetime_ns), [0.0], rtol=1e-8, atol=1e-10)
assert np.isclose(build_up.y[0, -1] * 1e15, carriers, rtol=1e-5)
assert gain > cross_tpa + fca

phonon_J = const.h * shift_THz * 1e12
occupation = 1 / np.expm1(phonon_J / (const.k * temperature_K))
q_fraction = (bs + bp) * lattice_nm * 1e-3 / (2 * np.pi)
angle = np.radians(45 + misalignment_deg)
te_axis = np.array([-np.sin(angle), np.cos(angle), 0.0])
te_loss = 1 - strength(te_axis, te_axis)
normal = tilted_normal(np.radians(miscut_deg), np.pi / 4)
miscut_leak = strength(normal, normal)

print(f"Free constants in Raman tensor: {free_constants}")
print(f"S TE-TE: {S_EE:.3f}")
print(f"S TM-TM: {S_MM:.3f}")
print(f"S TE-TM (Stokes TE, pump TM): {S_EM:.3f}")
print(f"S TM-TE (Stokes TM, pump TE): {S_ME:.3f}")
print(f"Pump wavelength: {pump_nm:.0f} nm")
print(f"Raman shift: {shift_THz:.1f} THz")
print(f"Stokes wavelength: {stokes_nm:.1f} nm")
print(f"Core, cladding index: {n_core:.2f}, {n_clad:.2f}")
print(f"Pump power: {power_W:.2f} W")
print(f"Effective area: {area_um2:.2f} um2")
print(f"Pump intensity: {intensity_GW * 1000:.2f} MW/cm2")
print(f"Raman coefficient for S=1: {raman_cm_GW:.1f} cm/GW")
print(f"TE-TE local gain: {gain:.4f} 1/cm")
print(f"TE-TE local gain: {gain * to_dB:.3f} dB/cm")
for height in (thick_um, thin_um):
    (s_kappa, s_beta), (p_kappa, p_beta) = modes[height]
    label = f"{height * 1000:.0f} nm slab"
    print(f"{label} TM index, pump: {p_beta / k_pump:.4f}")
    print(f"{label} TM index, Stokes: {s_beta / k_stokes:.4f}")
    print(f"{label} kappa/beta, pump: {p_kappa / p_beta:.4f}")
    print(f"{label} kappa/beta, Stokes: {s_kappa / s_beta:.4f}")
    print(f"{label} L TM-TM forward: {factors[height, 'TM', 1]:.3e}")
    print(f"{label} L TM-TM backward: {factors[height, 'TM', -1]:.3e}")
print(f"Thick-guide estimate of backward L: {thick_estimate:.3e}")
print("1500 nm wide guide, lateral confinement only:")
print(f"  L TE-TE forward: {factors[thick_um, 'TE', 1]:.4f}")
print(f"  L TE-TE backward: {factors[thick_um, 'TE', -1]:.4f}")
print(f"Guide misalignment: {misalignment_deg:.1f} deg")
print(f"Resulting fractional TE-TE loss: {te_loss:.3e}")
print(f"Wafer miscut: {miscut_deg:.1f} deg")
print(f"Resulting S TM-TM: {miscut_leak:.3e}")
print(f"Two-photon coefficient: {tpa_cm_GW:.2f} cm/GW")
print(f"Cross two-photon absorption: {cross_tpa:.4f} 1/cm")
print(f"Carrier lifetime: {lifetime_ns:.1f} ns")
print(f"Carrier density: {carriers:.3e} 1/cm3")
print(f"Free-carrier cross-section: {fca_cm2:.2e} cm2")
print(f"Free-carrier absorption: {fca:.4f} 1/cm")
print(f"Gain less these two losses: {gain - cross_tpa - fca:.4f} 1/cm")
print(f"Phonon energy: {phonon_J / const.e * 1000:.2f} meV")
print(f"Phonon occupation at {temperature_K:.0f} K: {occupation:.4f}")
print(f"Lattice constant: {lattice_nm:.3f} nm")
print(f"Backward phonon q/(2 pi/a): {q_fraction:.3e}")
print("all assertions hold")
```

Printed output:

```
Free constants in Raman tensor: 1
S TE-TE: 1.000
S TM-TM: 0.000
S TE-TM (Stokes TE, pump TM): 1.000
S TM-TE (Stokes TM, pump TE): 1.000
Pump wavelength: 1550 nm
Raman shift: 15.6 THz
Stokes wavelength: 1686.0 nm
Core, cladding index: 3.48, 1.44
Pump power: 0.50 W
Effective area: 1.60 um2
Pump intensity: 31.25 MW/cm2
Raman coefficient for S=1: 10.0 cm/GW
TE-TE local gain: 0.3125 1/cm
TE-TE local gain: 1.357 dB/cm
1500 nm slab TM index, pump: 3.4428
1500 nm slab TM index, Stokes: 3.4361
1500 nm slab kappa/beta, pump: 0.1474
1500 nm slab kappa/beta, Stokes: 0.1604
1500 nm slab L TM-TM forward: 5.744e-04
1500 nm slab L TM-TM backward: 3.160e-02
220 nm slab TM index, pump: 2.0527
220 nm slab TM index, Stokes: 1.9095
220 nm slab kappa/beta, pump: 1.3690
220 nm slab kappa/beta, Stokes: 1.5236
220 nm slab L TM-TM forward: 4.623e-01
220 nm slab L TM-TM backward: 1.070e+00
Thick-guide estimate of backward L: 3.159e-02
1500 nm wide guide, lateral confinement only:
  L TE-TE forward: 0.9689
  L TE-TE backward: 0.9999
Guide misalignment: 1.0 deg
Resulting fractional TE-TE loss: 1.218e-03
Wafer miscut: 0.5 deg
Resulting S TM-TM: 3.046e-04
Two-photon coefficient: 0.50 cm/GW
Cross two-photon absorption: 0.0312 1/cm
Carrier lifetime: 1.0 ns
Carrier density: 1.905e+15 1/cm3
Free-carrier cross-section: 1.70e-17 cm2
Free-carrier absorption: 0.0324 1/cm
Gain less these two losses: 0.2489 1/cm
Phonon energy: 64.52 meV
Phonon occupation at 300 K: 0.0899
Lattice constant: 0.543 nm
Backward phonon q/(2 pi/a): 2.313e-03
all assertions hold
```
